# Dirac component ratio near a nucleus: limits and scaling

## Scales

Take an electron of mass $m$ and total energy $E$, with $0<E<mc^2$, in a static central potential energy $V(r)$. Write its spinor as $r^{-1}(P\,\Omega_{\kappa\mu},\,iQ\,\Omega_{-\kappa\mu})$, with $\boldsymbol\sigma\cdot\hat{\mathbf r}\,\Omega_{\kappa\mu}=-\Omega_{-\kappa\mu}$. Here $\kappa=\mp k$ for $j=l\pm1/2$, and $k=j+1/2$.

With $\lambda=\hbar/mc$, $x=r/\lambda$, $w=E/mc^2$ and $v=V/mc^2$, the radial Dirac equations are

$$P'+\frac{\kappa P}{x}=(w+1-v)Q,\qquad Q'-\frac{\kappa Q}{x}=-(w-1-v)P.$$

A nucleus of charge number $Z$ and radius $R$ brings two dimensionless parameters, $\zeta=Z\alpha$ and $X=R/\lambda$, where $\alpha$ is the fine-structure constant.

## Point nucleus

**Predict:** can $u=Q/P$ at the origin depend on the energy?

For $v=-\zeta/x$, the $1/x$ terms dominate and $w$ drops out. Inserting $P,Q\propto x^\gamma$ gives $\gamma+\kappa=\zeta u$ and $(\gamma-\kappa)u=-\zeta$. Assume $0<\zeta<k$ and choose the positive root:

$$\gamma=\sqrt{\kappa^2-\zeta^2},\qquad u(0)=\rho=\frac{\gamma+\kappa}{\zeta}.$$

Expanding in $\zeta$ or in $\gamma$ gives:

| Regime | $\rho$ for $\kappa=-k$ | $\rho$ for $\kappa=+k$ |
|---|---|---|
| $\zeta\ll k$ | $-\frac{\zeta}{2k}\left(1+\frac{\zeta^2}{4k^2}+\dots\right)$ | $\frac{2k}{\zeta}\left(1-\frac{\zeta^2}{4k^2}+\dots\right)$ |
| $\zeta\to k$ | $-1+\gamma/k+\dots$ | $1+\gamma/k+\dots$ |

The two ratios multiply to $-1$. For $\kappa>0$, the "small" component is therefore the larger one near the origin.

Combining the radial equations gives

$$xu'=2\kappa u-\zeta(1+u^2)+x\left[1-w-(1+w)u^2\right].$$

Matching powers at small $x$, and at large $x$ for a decaying solution, yields respectively

$$u=\rho+\frac{1-w-(1+w)\rho^2}{1+2\gamma}\,x+\dots,\qquad u=\frac{-\eta+(\kappa+\zeta/\eta)/x+\dots}{1+w},$$

where $\eta=\sqrt{1-w^2}$. Both corrections vanish for the $1s$ solution: $\kappa=-1$, $w=\gamma$, $P=x^\gamma e^{-\zeta x}$, $Q=\rho P$.

## Balance conditions

The first radial equation fixes $Q$ from $P$. Restricted kinetic balance replaces its factor $w+1-v$ by 2, while atomic balance keeps the potential and sets $w=1$:

$$Q=\frac{P'+\kappa P/x}{w+1-v},\qquad Q_{\rm R}=\frac{P'+\kappa P/x}{2},\qquad Q_{\rm A}=\frac{P'+\kappa P/x}{2-v}.$$

**Predict:** which replacement keeps $Q\propto x^\gamma$?

The numerator scales as $x^{\gamma-1}$, and a denominator containing $\zeta/x$ restores the lost power. For the same $P$,

$$\frac{Q_{\rm R}}{Q}=\frac{1+w}{2}+\frac{\zeta}{2x},\qquad \frac{Q_{\rm A}}{Q}=1-\frac{(1-w)x}{2x+\zeta}.$$

Atomic balance keeps both the power and the ratio $\rho$, whereas $Q_{\rm R}\propto x^{\gamma-1}$. The two terms in $Q_{\rm R}/Q$ are equal at the crossover

$$r_c=\frac{\zeta\lambda}{1+w}.$$

For $r\gg r_c$, both quotients tend to $(1+w)/2$. 

## Inside a uniform nucleus

**Predict:** does $\gamma$ survive when the potential is finite?

With $t=r/R\le1$, a uniformly charged sphere has $v=-\zeta(3-t^2)/2X$. Then

$$\frac{dP}{dt}+\frac{\kappa P}{t}=\left(A-\frac{\zeta t^2}{2}\right)Q,\qquad \frac{dQ}{dt}-\frac{\kappa Q}{t}=-\left(B-\frac{\zeta t^2}{2}\right)P,$$

where $A=3\zeta/2+(w+1)X$ and $B=3\zeta/2+(w-1)X$. The right sides have no $1/t$ term, so the regular solutions have integer powers.

For $\kappa=-k$, put $P=t^k\sum p_nt^{2n}$ and $Q=t^{k+1}\sum q_nt^{2n}$, with $p_0=1$ and zero coefficients for negative indices:

$$2np_n=Aq_{n-1}-\frac{\zeta}{2}q_{n-2},\qquad (2n+2k+1)q_n=-Bp_n+\frac{\zeta}{2}p_{n-1}.$$

Dividing the series gives

$$u=-\frac{Bt}{2k+1}+\left[\frac{\zeta}{2}-\frac{AB^2}{(2k+1)^2}\right]\frac{t^3}{2k+3}+\dots$$

The substitution $(P,Q)\to(Q,-P)$, $A\leftrightarrow B$ gives the case $\kappa=+k$, where $u\simeq(2k+1)/(At)$. The central ratio is thus zero or infinite, according to the sign of $\kappa$.

For $\kappa=-1$ and $X\ll\zeta\ll1$, the surface value $u_R$ tends to $-2\zeta/5$, which is $4/5$ of the point value.

At the centre,

$$\frac{Q_{\rm R}}{Q}=\frac{A}{2X}=\frac{1+w}{2}+\frac{3\zeta}{4X}.$$

This is finite, so restricted balance now gives the correct power. The potential term dominates for $R\ll 3r_c/2$, and the constant term for $R\gg 3r_c/2$.

## Recovering the point ratio

**Predict:** how quickly does $u$ approach $\rho$ outside the nucleus?

For $R\le r\ll r_c$, drop the term $x[\dots]$ from the equation for $u$. What remains factorises as $xu'=-\zeta(u-\rho)(u-1/\rho)$. Since $\zeta(\rho-1/\rho)=2\gamma$, integration gives

$$\frac{u-\rho}{u-1/\rho}=C\left(\frac Rr\right)^{2\gamma},\qquad C=\frac{u_R-\rho}{u_R-1/\rho}.$$

The point ratio therefore belongs to the window $R\ll r\ll r_c$, and the approach to it slows as $\zeta\to k$.

## Numbers for lead

Take $Z=$ 82 and a model nucleus with an assumed radius of 7.1 fm. For $k=1$, $\zeta=$ 0.598 and $\gamma=$ 0.801. The point ratios are −0.332 for $\kappa=-1$ and 3.01 for $\kappa=+1$. The weak-coupling leading terms give −0.299 and 3.34; their first corrections bring these to −0.326 and 3.04.

For the finite nucleus, take $\kappa=-1$ and assume the point-nucleus $1s$ energy, $w=\gamma$.

| Model quantity | Value |
|---|---|
| $X$ | 0.0184 |
| Crossover $r_c$ | 128 fm |
| $R/r_c$ | 0.0553 |
| Central slope $du/dt=-B/3$ | −0.298 |
| $u_R$ from the $t$ and $t^3$ terms | −0.255 |
| $u_R$ from both series through $n=7$ | −0.248 |
| $C$ from the latter | 0.0304 |
| Central $Q_{\rm R}/Q$ | 25.3 |

In this model the ratio starts from zero and reaches 0.747 of $\rho$ at the surface. The window formula brings it within 5% of $\rho$ at $r=$ 19.2 fm, which lies between $R$ and $r_c$.